# Sound Dispersion, Linewidths and Ioffe-Regel Frequencies from a Glass's Normal Modes: test program

```python
"""
Result under test: the normal modes of a disordered solid, projected onto
longitudinal (L) and transverse (T) plane waves, give current spectra
  C(w) = (2/pi) Gamma w^2 / ((w^2-Omega^2)^2 + w^2 Gamma^2)
near the sound peak. Omega is the sound frequency, Gamma the full width
at half maximum and energy decay rate. Ioffe-Regel: Omega = pi*Gamma,
that is, a lifetime 1/Gamma of half a period.
Model: two-dimensional disks, contact energy k*gap^2/2, equal masses m.
Internal units: k = m = small disk diameter = 1. Frequencies are angular.
eta is a Lorentzian half width applied equally to the data and the model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq, least_squares, minimize
from scipy.sparse import csr_matrix, diags, identity
from scipy.sparse.linalg import spsolve
from scipy.spatial import cKDTree

# Squared integer lengths of wavevectors, reaching past the dispersion peak
SHELLS = [1, 2, 4, 5, 8, 10, 13, 17, 20, 25, 34, 41, 50, 65, 85, 100,
          130, 170, 221, 290, 377, 442, 530, 610, 725]
GRID = np.arange(0.0025, 3.2, 0.0025)
ETA = 0.01
AREA_FRACTION = 1.0
SIZE_RATIO = 1.4


def near_pairs(x, box):
    wrapped = np.mod(x, box)
    wrapped[wrapped >= box] = 0.0
    tree = cKDTree(wrapped, boxsize=box)
    return tree.query_pairs(SIZE_RATIO, output_type='ndarray')


def contacts(x, diam, box, pairs=None):
    if pairs is None:
        pairs = near_pairs(x, box)
    i, j = pairs[:, 0], pairs[:, 1]
    sep = x[i] - x[j]
    sep -= box * np.rint(sep / box)
    dist = np.sqrt((sep**2).sum(axis=1))
    gap = 0.5 * (diam[i] + diam[j]) - dist
    on = gap > 0
    return i[on], j[on], sep[on] / dist[on, None], dist[on], gap[on]


def energy_gradient(flat, diam, box, pairs=None):
    x = flat.reshape(-1, 2)
    i, j, normal, dist, gap = contacts(x, diam, box, pairs)
    push = gap[:, None] * normal
    grad = np.empty_like(x)
    for a in range(2):
        grad[:, a] = (np.bincount(j, push[:, a], len(x))
                      - np.bincount(i, push[:, a], len(x)))
    return 0.5 * gap @ gap, grad.ravel()


def bond_matrix(i, j, direction, n):
    rows = np.repeat(np.arange(len(i)), 4)
    cols = np.stack([2*i, 2*i + 1, 2*j, 2*j + 1], axis=1).ravel()
    vals = np.hstack([direction, -direction]).ravel()
    return csr_matrix((vals, (rows, cols)), shape=(len(i), 2*n))


def hessian_parts(x, diam, box):
    i, j, normal, dist, gap = contacts(x, diam, box)
    tangent = np.stack([-normal[:, 1], normal[:, 0]], axis=1)
    bn = bond_matrix(i, j, normal, len(x))
    bt = bond_matrix(i, j, tangent, len(x))
    hess = bn.T @ bn - bt.T @ diags(gap / dist) @ bt
    return hess, bn, bt, normal, tangent, dist, gap


def make_glass(n, seed):
    rng = np.random.default_rng(seed)
    diam = np.where(np.arange(n) % 2 == 0, 1.0, SIZE_RATIO)
    box = np.sqrt(np.pi * np.sum(diam**2) / 4 / AREA_FRACTION)
    start = rng.random(2*n) * box
    res = minimize(energy_gradient, start, args=(diam, box), jac=True,
                   method='L-BFGS-B',
                   options=dict(maxiter=3000, maxfun=4000, maxcor=20,
                                ftol=1e-16, gtol=1e-9))
    x = res.x.reshape(-1, 2)
    for _ in range(40):
        i, j = contacts(x, diam, box)[:2]
        degree = np.bincount(i, minlength=len(x))
        degree = degree + np.bincount(j, minlength=len(x))
        keep = degree >= 3
        if not keep.all():
            x, diam = x[keep], diam[keep]
            continue
        grad = energy_gradient(x.ravel(), diam, box)[1]
        if np.abs(grad).max() < 1e-12:
            break
        hess = hessian_parts(x, diam, box)[0]
        shifted = (hess + 1e-9 * identity(2*len(x))).tocsc()
        step = spsolve(shifted, grad)
        step *= min(1.0, 0.01 / np.abs(step).max())
        x = x - step.reshape(-1, 2)
    residual = np.abs(energy_gradient(x.ravel(), diam, box)[1]).max()
    assert residual < 1e-10, residual
    return x, diam, box


def plane_wave_weights(modes, x, box, integers):
    """Squared projections, one column per wavevector, for L and T."""
    integers = np.asarray(integers, float)
    unit = integers / np.linalg.norm(integers, axis=1)[:, None]
    phase = 2*np.pi / box * (x @ integers.T)
    c, s = np.cos(phase), np.sin(phase)
    px = modes[0::2].T @ c + 1j * (modes[0::2].T @ s)
    py = modes[1::2].T @ c + 1j * (modes[1::2].T @ s)
    w_long = np.abs(px * unit[:, 0] + py * unit[:, 1])**2 / len(x)
    w_trans = np.abs(-px * unit[:, 1] + py * unit[:, 0])**2 / len(x)
    return w_long, w_trans


def shell_vectors(square):
    m = int(np.sqrt(square)) + 1
    return [(a, b) for a in range(-m, m + 1) for b in range(0, m + 1)
            if a*a + b*b == square and (b > 0 or a > 0)]


def analyse(n, seed):
    x, diam, box = make_glass(n, seed)
    hess, bn, bt, normal, tangent, dist, gap = hessian_parts(x, diam, box)
    lam, modes = np.linalg.eigh(hess.toarray())
    assert np.abs(lam[:2]).max() < 1e-9 and lam[2] > 1e-6, lam[:4]
    vectors, owner = [], []
    for k, square in enumerate(SHELLS):
        found = shell_vectors(square)
        vectors += found
        owner += [k] * len(found)
    average = np.zeros((len(vectors), len(SHELLS)))
    average[np.arange(len(vectors)), owner] = 1
    average /= average.sum(axis=0)
    w_long, w_trans = plane_wave_weights(modes, x, box, vectors)
    # Long-wave speeds from uniform displacement gradients with relaxation
    speed2 = {'L': [], 'T': []}
    for axis in range(2):
        for pol in range(2):
            along = normal[:, axis] * dist
            stretch = normal[:, pol] * along
            turn = tangent[:, pol] * along
            stiff = np.sum(stretch**2 - gap / dist * turn**2)
            force = bn.T @ stretch - bt.T @ (gap / dist * turn)
            amp = modes[:, 2:].T @ force
            relaxed = stiff - np.sum(amp**2 / lam[2:])
            speed2['L' if axis == pol else 'T'].append(relaxed / len(x))
    return dict(x=x, diam=diam, box=box, modes=modes, bn=bn, gap=gap,
                dist=dist, omega=np.sqrt(np.maximum(lam, 0)),
                removed=n - len(x), speed2=speed2,
                weights={'L': w_long @ average, 'T': w_trans @ average})


def broadened_lines(grid, omega, weights, eta):
    above = ((grid[:, None] - omega)**2 + eta**2)
    below = ((grid[:, None] + omega)**2 + eta**2)
    return (eta / np.pi * (1/above + 1/below)) @ weights


def oscillator(w, eta, freq, width):
    z = w + 1j*eta
    return 2/np.pi * (1j*z / (z*z - freq**2 + 1j*z*width)).real


def fit_spectrum(grid, data, eta, narrow=False):
    """Return amplitude, frequency, width and relative rms misfit."""
    top = np.argmax(data)
    width = max(2 / (np.pi*data[top]) - 2*eta, 0.5*eta)
    guess = np.array([1.0, grid[top], width])

    def solve(g, d, p0):
        def residual(p):
            return p[0] * oscillator(g, eta, p[1], abs(p[2])) - d
        out = least_squares(residual, p0, method='lm', x_scale=p0,
                            max_nfev=1000)
        misfit = np.linalg.norm(out.fun) / np.linalg.norm(d)
        return out.x[0], abs(out.x[1]), abs(out.x[2]), misfit

    best = solve(grid, data, guess)
    if narrow:
        near = np.abs(grid - best[1]) < best[2] + 4*eta
        if near.sum() > 6:
            p0 = np.maximum(np.array(best[:3]), 1e-4)
            best = solve(grid[near], data[near], p0)
    return best


def fit_all(spectra, eta, narrow=False):
    mean = np.mean(spectra, axis=0)
    return np.array([fit_spectrum(GRID, mean[:, s], eta, narrow)
                     for s in range(len(SHELLS))])


def running(a):
    """Mean over each shell and its neighbours (two shells at the ends)."""
    count = np.convolve(np.ones(len(a)), np.ones(3), 'same')
    return np.convolve(a, np.ones(3), 'same') / count


def ioffe_regel(q, fits):
    """First upward crossing of shell-averaged pi*Gamma/Omega through one."""
    width = np.maximum(fits[:, 2], 0.1*ETA)
    ratio = running(np.log(np.pi * width / fits[:, 1]))
    logq, logw = running(np.log(q)), running(np.log(fits[:, 1]))
    cross = np.flatnonzero((ratio[:-1] < 0) & (ratio[1:] >= 0))
    if len(cross) == 0:
        return np.nan, np.nan
    i = cross[0]
    t = -ratio[i] / (ratio[i+1] - ratio[i])
    return (np.exp(logq[i] + t*(logq[i+1] - logq[i])),
            np.exp(logw[i] + t*(logw[i+1] - logw[i])))


# Damped oscillator: trajectory, area, width and energy decay
freq, width, eta = 0.9, 0.3, 0.02
generator = np.array([[0, 1], [-freq**2, -width]])
dt = 0.01
step = expm(generator * dt)
state = np.array([0.0, 1.0])
velocity = np.empty(14001)
for k in range(len(velocity)):
    velocity[k] = state[1]
    state = step @ state
time = dt * np.arange(len(velocity))
for w in (0.3, 0.85, 1.4):
    direct = 2/np.pi * simpson(
        velocity * np.exp(-eta*time) * np.cos(w*time), x=time)
    assert abs(direct - oscillator(w, eta, freq, width)) < 1e-6
area = (quad(lambda w: oscillator(w, 0, freq, width), 0, 3)[0]
        + quad(lambda w: oscillator(w, 0, freq, width), 3, np.inf)[0])
assert abs(area - 1) < 1e-6
half = 0.5 * oscillator(freq, 0, freq, width)
left = brentq(lambda w: oscillator(w, 0, freq, width) - half, 0.1, freq)
right = brentq(lambda w: oscillator(w, 0, freq, width) - half, freq, 3)
assert abs(right - left - width) < 1e-9
period = 2*np.pi / np.sqrt(freq**2 - width**2/4)
end = expm(generator * period) @ np.array([0.0, 1.0])
assert abs(end[1]**2 + freq**2*end[0]**2 - np.exp(-width*period)) < 1e-9

# Fit must recover known parameters from discrete, irregular levels
rng = np.random.default_rng(5)
levels = 0.004 * (np.arange(1, 1500) + 0.6*rng.random(1499))
known = oscillator(levels, 0, 0.4, 0.12) * np.gradient(levels)
synthetic = broadened_lines(GRID, levels, known, ETA)
recovered = fit_spectrum(GRID, synthetic, ETA)
assert abs(recovered[1]/0.4 - 1) < 0.02
assert abs(recovered[2]/0.12 - 1) < 0.04

# Disordered samples and their spectra
large = [analyse(800, seed) for seed in (11, 12, 13)]
small = [analyse(400, seed) for seed in (21, 22, 23)]

# Mode projection against dynamics with the full nonlinear forces
sample = large[0]
x0, diam, box = sample['x'], sample['diam'], sample['box']
pairs = near_pairs(x0, box)
integers = np.array([4, 3])
phase = x0 @ integers * 2*np.pi / box
polar = integers / np.linalg.norm(integers)
tiny, dt, nsteps = 1e-7, 0.02, 800
correlation = np.zeros(nsteps + 1)
for shape in (np.cos(phase), np.sin(phase)):
    v0 = tiny * (shape[:, None] * polar).ravel()
    pos, vel = x0.ravel().copy(), v0.copy()
    grad = energy_gradient(pos, diam, box, pairs)[1]
    correlation[0] += v0 @ vel
    for k in range(1, nsteps + 1):
        vel -= 0.5*dt*grad
        pos += dt*vel
        grad = energy_gradient(pos, diam, box, pairs)[1]
        vel -= 0.5*dt*grad
        correlation[k] += v0 @ vel
correlation /= tiny**2 * len(x0)
w_one = plane_wave_weights(sample['modes'], x0, box, [integers])[0][:, 0]
times = dt * np.arange(nsteps + 1)
from_modes = np.cos(np.outer(times, sample['omega'])) @ w_one
dynamics_error = np.abs(correlation - from_modes).max()
assert dynamics_error < 3e-3, dynamics_error

# Fits, Ioffe-Regel crossings and numerical shifts
q_large = 2*np.pi / box * np.sqrt(SHELLS)
q_small = 2*np.pi / small[0]['box'] * np.sqrt(SHELLS)
fits, crossing, scatter, shifts, speeds = {}, {}, {}, {}, {}
for pol in 'LT':
    spectra = [broadened_lines(GRID, s['omega'], s['weights'][pol], ETA)
               for s in large]
    fits[pol] = fit_all(spectra, ETA)
    crossing[pol] = ioffe_regel(q_large, fits[pol])
    assert np.isfinite(crossing[pol][1]), (pol, fits[pol][:, 1:3])
    left_out = np.array([
        ioffe_regel(q_large, fit_all(spectra[:k] + spectra[k+1:], ETA))[1]
        for k in range(3)])
    scatter[pol] = np.sqrt(2/3*np.sum((left_out - left_out.mean())**2))
    finer = [broadened_lines(GRID, s['omega'], s['weights'][pol], ETA/2)
             for s in large]
    smaller = [broadened_lines(GRID, s['omega'], s['weights'][pol], ETA)
               for s in small]
    variants = [ioffe_regel(q_large, fit_all(finer, ETA/2))[1],
                ioffe_regel(q_large, fit_all(spectra, ETA, True))[1],
                ioffe_regel(q_small, fit_all(smaller, ETA))[1]]
    shifts[pol] = np.array(variants) - crossing[pol][1]
    elastic = np.sqrt(np.mean([s['speed2'][pol] for s in large]))
    speeds[pol] = (elastic, fits[pol][0, 1] / q_large[0])
    # Loose tolerance; both speeds come from the same samples
    assert abs(speeds[pol][1] / elastic - 1) < 0.15, (pol, speeds[pol])
assert crossing['L'][1] > crossing['T'][1]

# Physical scales and output
mass = 80 * const.atomic_mass
spring = 10.0
diameter = 0.28e-9
rate = np.sqrt(spring / mass)
thz = rate / (2*np.pi) * 1e-12
nm = diameter * 1e9
kms = diameter * rate * 1e-3
mev = const.hbar * rate / const.e * 1e3
print(f"mass {mass/const.atomic_mass:.0f} u, spring {spring:.0f} N/m, "
      f"small diameter {nm:.2f} nm")
print(f"box side {box*nm:.2f} nm; smaller box {small[0]['box']*nm:.2f} nm")
print("unsupported disks removed, three samples:",
      [s['removed'] for s in large])
coordination = np.mean([2*len(s['gap'])/len(s['x']) for s in large])
pressure = np.mean([s['gap'] @ s['dist'] / (2*s['box']**2) for s in large])
print(f"mean contacts per disk {coordination:.2f}")
print(f"two-dimensional pressure {pressure*spring:.2f} N/m")
print(f"frequency unit sqrt(k/m)/2pi = {thz:.3f} THz")
print(f"broadening half width eta/2pi = {ETA*thz:.4f} THz")
print(f"largest dynamics-minus-modes difference {dynamics_error:.1e}")
print(f"synthetic fit: Omega {recovered[1]:.4f} (set 0.4), "
      f"Gamma {recovered[2]:.4f} (set 0.12)")
print("q in 1/nm; f=Omega/2pi, g=Gamma/2pi in THz; R=pi*Gamma/Omega")
print("    q     f_L    g_L   R_L     f_T    g_T   R_T")
for k, q in enumerate(q_large):
    a, b = fits['L'][k], fits['T'][k]
    print(f"{q/nm:6.2f}  {a[1]*thz:6.3f} {a[2]*thz:6.3f} "
          f"{np.pi*a[2]/a[1]:5.2f}  {b[1]*thz:6.3f} {b[2]*thz:6.3f} "
          f"{np.pi*b[2]/b[1]:5.2f}")
for pol in 'LT':
    q_ir, w_ir = crossing[pol]
    near = np.argmin(np.abs(q_large - q_ir))
    peak = np.argmax(fits[pol][:, 1])
    rising = np.pi * fits[pol][:peak+1, 2] / fits[pol][:peak+1, 1]
    print(f"{pol} sound speed: elastic {speeds[pol][0]*kms:.3f}, "
          f"first shell {speeds[pol][1]*kms:.3f} km/s")
    print(f"{pol} dispersion maximum: {fits[pol][peak, 1]*thz:.3f} THz at "
          f"q {q_large[peak]/nm:.2f} 1/nm; largest R up to it "
          f"{rising.max():.2f}")
    print(f"{pol} Ioffe-Regel: {w_ir*thz:.3f} THz = {w_ir*mev:.2f} meV, "
          f"sample error {scatter[pol]*thz:.3f} THz")
    print(f"{pol} at crossing: q {q_ir/nm:.2f} 1/nm, "
          f"wavelength {2*np.pi/q_ir*nm:.2f} nm")
    print(f"{pol} nearest shell: amplitude {fits[pol][near, 0]:.2f}, "
          f"relative rms misfit {fits[pol][near, 3]:.2f}")
    print(f"{pol} shifts (THz): half eta {shifts[pol][0]*thz:+.3f}, "
          f"narrow fit {shifts[pol][1]*thz:+.3f}, "
          f"small box {shifts[pol][2]*thz:+.3f}")
print(f"first sample: mean static contact overlap {sample['gap'].mean()*nm:.4f} nm")
bond_modes = (sample['bn'] @ sample['modes'][:, 2:])**2
omega_si = sample['omega'][2:] * rate
for temperature in (10.0, 100.0):
    argument = const.hbar * omega_si / (2 * const.k * temperature)
    variance = const.hbar / (2*mass*omega_si) / np.tanh(argument)
    stretch = np.sqrt(bond_modes @ variance) / diameter
    fraction = np.mean(sample['gap'] < stretch)
    print(f"{temperature:.0f} K, first sample: rms contact stretch "
          f"{np.sqrt(np.mean(stretch**2))*nm:.4f} nm, "
          f"exceeds overlap in {100*fraction:.0f}% of contacts")
print("every check passed")
```

Printed output:

```
mass 80 u, spring 10 N/m, small diameter 0.28 nm
box side 8.54 nm; smaller box 6.04 nm
unsupported disks removed, three samples: [0, 0, 0]
mean contacts per disk 5.46
two-dimensional pressure 0.96 N/m
frequency unit sqrt(k/m)/2pi = 1.381 THz
broadening half width eta/2pi = 0.0138 THz
largest dynamics-minus-modes difference 1.1e-04
synthetic fit: Omega 0.4000 (set 0.4), Gamma 0.1200 (set 0.12)
q in 1/nm; f=Omega/2pi, g=Gamma/2pi in THz; R=pi*Gamma/Omega
    q     f_L    g_L   R_L     f_T    g_T   R_T
  0.74   0.296  0.030  0.31   0.123  0.020  0.52
  1.04   0.418  0.052  0.39   0.173  0.043  0.79
  1.47   0.605  0.101  0.53   0.254  0.090  1.11
  1.65   0.676  0.133  0.62   0.287  0.114  1.24
  2.08   0.873  0.169  0.61   0.381  0.170  1.40
  2.33   0.984  0.191  0.61   0.419  0.198  1.48
  2.65   1.126  0.210  0.59   0.490  0.241  1.54
  3.03   1.294  0.217  0.53   0.567  0.313  1.73
  3.29   1.401  0.235  0.53   0.628  0.352  1.76
  3.68   1.557  0.240  0.48   0.718  0.413  1.81
  4.29   1.794  0.277  0.49   0.877  0.474  1.70
  4.71   1.952  0.274  0.44   0.994  0.488  1.54
  5.20   2.118  0.287  0.43   1.118  0.472  1.32
  5.93   2.342  0.342  0.46   1.296  0.439  1.06
  6.78   2.588  0.410  0.50   1.462  0.423  0.91
  7.36   2.737  0.435  0.50   1.553  0.439  0.89
  8.39   2.971  0.432  0.46   1.702  0.473  0.87
  9.59   3.157  0.308  0.31   1.827  0.594  1.02
 10.94   3.216  0.229  0.22   1.919  0.818  1.34
 12.53   3.101  0.373  0.38   1.974  1.248  1.99
 14.29   2.792  0.651  0.73   1.999  1.779  2.79
 15.47   2.455  0.941  1.20   1.975  2.188  3.48
 16.94   1.981  1.011  1.60   1.939  2.646  4.29
 18.17   1.713  0.952  1.75   1.882  2.949  4.92
 19.81   1.443  1.126  2.45   1.799  3.212  5.61
L sound speed: elastic 2.517, first shell 2.526 km/s
L dispersion maximum: 3.216 THz at q 10.94 1/nm; largest R up to it 0.62
L Ioffe-Regel: 2.473 THz = 10.23 meV, sample error 0.009 THz
L at crossing: q 15.16 1/nm, wavelength 0.41 nm
L nearest shell: amplitude 1.27, relative rms misfit 0.25
L shifts (THz): half eta +0.004, narrow fit +0.099, small box -0.084
T sound speed: elastic 1.101, first shell 1.053 km/s
T dispersion maximum: 1.999 THz at q 14.29 1/nm; largest R up to it 2.79
T Ioffe-Regel: 0.227 THz = 0.94 meV, sample error 0.024 THz
T at crossing: q 1.33 1/nm, wavelength 4.74 nm
T nearest shell: amplitude 1.08, relative rms misfit 0.07
T shifts (THz): half eta -0.003, narrow fit -0.005, small box +1.570
first sample: mean static contact overlap 0.0203 nm
10 K, first sample: rms contact stretch 0.0075 nm, exceeds overlap in 14% of contacts
100 K, first sample: rms contact stretch 0.0116 nm, exceeds overlap in 24% of contacts
every check passed
```
